# What natural orbitals optimize, and why it is not the energy: a numerical check

```python
"""
Result under test: the M most occupied natural orbitals (NOs) of a full-CI state
 - capture the largest occupation for every electron number N,
 - give the largest overlap weight W for a two-electron singlet,
 - need not give the largest W for N > 2,
 - do not minimize the energy; MCSCF orbitals (all electrons active) do.
Symbols: Q = orthonormal columns spanning the M kept spatial orbitals,
 W = squared norm of the state projected on all functions built from Q,
 d = N - (occupation captured by Q), psi = full-CI coefficient matrix
 (alpha strings by beta strings). Energies in hartree, lengths in bohr.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, ao2mo
from pyscf.fci import direct_spin1, cistring

rng = np.random.default_rng(7)
HARTREE_KJ_MOL = (constants.physical_constants["Hartree energy"][0]
                  * constants.N_A / 1000.0)


def orthonormal(x):
    return np.linalg.qr(x)[0]


class System:
    """Full-CI solution and tools for truncation to a few orbitals."""

    def __init__(self, atoms, basis):
        self.mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
        self.mf = scf.RHF(self.mol)
        self.mf.conv_tol = 1e-12
        self.mf.kernel()
        assert self.mf.converged
        self.C = self.mf.mo_coeff
        self.n = self.C.shape[1]
        self.N = self.mol.nelectron
        self.half = self.N // 2
        nelec = (self.half, self.half)
        self.h = self.C.T @ self.mf.get_hcore() @ self.C
        eri = ao2mo.kernel(self.mol, self.C)
        self.g = ao2mo.restore(1, eri, self.n)
        self.occ = np.array(cistring.gen_occslst(range(self.n), self.half))
        ns = len(self.occ)
        dim = ns * ns
        op = direct_spin1.absorb_h1e(self.h, eri, self.n, nelec, 0.5)
        H = np.empty((dim, dim))
        for i in range(dim):
            unit = np.zeros(dim)
            unit[i] = 1.0
            H[:, i] = direct_spin1.contract_2e(
                op, unit.reshape(ns, ns), self.n, nelec).ravel()
        H = 0.5 * (H + H.T) + self.mol.energy_nuc() * np.eye(dim)
        # Exchange of alpha and beta strings is odd for triplets: lift them.
        swap = np.eye(dim).reshape(ns, ns, ns, ns)
        swap = swap.transpose(1, 0, 2, 3).reshape(dim, dim)
        self.H = H + 2.0 * (np.eye(dim) - swap)
        values, vectors = np.linalg.eigh(self.H)
        self.e_fci = values[0]
        self.psi = np.ascontiguousarray(vectors[:, 0].reshape(ns, ns))
        self.gamma = direct_spin1.make_rdm1(self.psi, self.n, nelec)
        occupation, orbitals = np.linalg.eigh(self.gamma)
        self.occupation = occupation[::-1]
        self.no = orbitals[:, ::-1].copy()

    def strings(self, Q):
        """Overlaps (minors) of basis strings with strings built from Q."""
        sub = np.array(cistring.gen_occslst(range(Q.shape[1]), self.half))
        return np.linalg.det(Q[self.occ[:, None, :, None],
                               sub[None, :, None, :]])

    def weight(self, Q):
        T = self.strings(Q)
        return np.sum((T.T @ self.psi @ T) ** 2)

    def discarded(self, Q):
        return self.N - np.trace(Q.T @ self.gamma @ Q)

    def energies(self, Q):
        """CI energy in Q, and energy of the projected, renormalized psi."""
        T = self.strings(Q)
        B = np.kron(T, T)
        Hsub = B.T @ (self.H @ B)
        f = (T.T @ self.psi @ T).ravel()
        return np.linalg.eigvalsh(Hsub)[0], f @ Hsub @ f / (f @ f)

    def mcscf(self, M):
        """Energy-optimized orbitals with all electrons active."""
        if M == self.half:
            return self.mf.e_tot, np.eye(self.n)[:, :M]
        mc = mcscf.CASSCF(self.mf, M, self.N)
        mc.verbose = 0
        mc.conv_tol = 1e-10
        mc.conv_tol_grad = 1e-5
        mc.max_cycle_macro = 100
        mc.kernel(self.C @ self.no)
        Q = self.C.T @ self.mf.get_ovlp() @ mc.mo_coeff[:, :M]
        return mc.e_tot, Q

    def search_overlap(self, M, starts):
        """Direct numerical maximization of W over all M-orbital spaces."""
        best_w, best_q = -1.0, None
        for start in starts:
            res = minimize(
                lambda x: 1.0 - self.weight(orthonormal(x.reshape(self.n, M))),
                start.ravel(), method="BFGS",
                options={"gtol": 1e-7, "maxiter": 150})
            Q = orthonormal(res.x.reshape(self.n, M))
            w = self.weight(Q)
            if w > best_w:
                best_w, best_q = w, Q
        return best_w, best_q


def study(name, s, M):
    Qno = s.no[:, :M]
    e_no, e_trunc = s.energies(Qno)
    e_mc, Qmc = s.mcscf(M)
    # The projected Hamiltonian must reproduce the separate MCSCF energy.
    assert abs(s.energies(Qmc)[0] - e_mc) < 1e-7
    # Orbital changes around the MCSCF solution must not lower the energy.
    for _ in range(12):
        Q = orthonormal(Qmc + 0.03 * rng.normal(size=Qmc.shape))
        assert s.energies(Q)[0] > e_mc - 1e-8
    assert e_trunc > e_no - 1e-10
    assert e_no > e_mc + 1e-7
    assert e_mc > s.e_fci
    w_no, w_mc, d_no = s.weight(Qno), s.weight(Qmc), s.discarded(Qno)
    if s.N == 2:
        # Random starts only, so the search does not know the NOs.
        starts = [rng.normal(size=(s.n, M)) for _ in range(8)]
    else:
        starts = [Qno, Qmc] + [rng.normal(size=(s.n, M)) for _ in range(3)]
    w_best, Qbest = s.search_overlap(M, starts)
    # Occupation optimum and the bounds d/N <= 1-W <= d.
    trials = [orthonormal(rng.normal(size=(s.n, M))) for _ in range(20)]
    for Q in trials + [Qno, Qmc, Qbest]:
        d, out = s.discarded(Q), 1.0 - s.weight(Q)
        assert d >= d_no - 1e-10
        assert d / s.N - 1e-10 <= out <= d + 1e-10
    if s.N == 2:
        assert abs((1.0 - w_no) - d_no / 2) < 1e-10
        assert abs(w_best - w_no) < 1e-6
        assert w_best < w_no + 1e-10
        assert w_mc < w_no - 1e-9
    else:
        assert w_best > w_no + 1e-7
        assert (1.0 - w_no) > d_no / s.N + 1e-6
    print(f"{name}, M={M}: E truncated psi = {e_trunc:.6f} hartree")
    print(f"  E CI in NOs = {e_no:.6f}, E MCSCF = {e_mc:.6f} hartree")
    print(f"  E(NO)-E(MCSCF) = {1000 * (e_no - e_mc):.4f} millihartree")
    print(f"  discarded occupation d of NOs = {d_no:.6f}, d/N = {d_no/s.N:.6f}")
    print(f"  1-W: NOs {1-w_no:.7f}, MCSCF {1-w_mc:.7f}, best {1-w_best:.7f}")
    print(f"  W(best)-W(NO) = {w_best - w_no:.2e}")
    print(f"  d of best-overlap orbitals = {s.discarded(Qbest):.6f}")
    return e_no - e_mc


# Two electrons: stretched hydrogen molecule.
R_H2 = 4.0
h2 = System(f"H 0 0 0; H 0 0 {R_H2}", "cc-pvdz")
print(f"H2: R = {R_H2} bohr, cc-pVDZ, {h2.n} orbitals")
print(f"H2: full-CI energy = {h2.e_fci:.6f} hartree")
print("H2: largest occupations =", np.round(h2.occupation[:4], 6))
gap = study("H2", h2, 1)
print(f"  H2, M=1 energy penalty of NO = {gap * HARTREE_KJ_MOL:.3f} kJ/mol")
study("H2", h2, 2)

# Force on the first NO: direct value, value from discarded pairs, and slope.
U = h2.no
pair = U.T @ h2.psi @ U
assert np.max(np.abs(pair - np.diag(np.diag(pair)))) < 1e-7
c = np.diag(pair) * np.sign(pair[0, 0])
h = U.T @ h2.h @ U
g = np.einsum("pqrs,pi,qj,rk,sl->ijkl", h2.g, U, U, U, U, optimize=True)
force = h[1:, 0] + g[1:, 0, 0, 0]
from_pairs = np.array([
    -(c[a] * h[0, a] + sum(c[k] * g[0, k, a, k] for k in range(1, h2.n)))
    / c[0] for a in range(1, h2.n)])
assert np.max(np.abs(force - from_pairs)) < 1e-7
a = 1 + int(np.argmax(np.abs(force)))
assert abs(force[a - 1]) > 1e-4


def rotated_energy(theta):
    q = np.cos(theta) * U[:, [0]] + np.sin(theta) * U[:, [a]]
    return h2.energies(q)[0]


step = 1e-3
slope = (rotated_energy(step) - rotated_energy(-step)) / (2 * step)
assert abs(slope - 4 * force[a - 1]) < 1e-5
print("H2: pair coefficients c_1, c_2 =", np.round(c[:2], 6))
print(f"H2: largest |F_a1| at a = {a + 1}: {abs(force[a-1]):.6f} hartree")
print(f"  same from discarded pairs: {abs(from_pairs[a-1]):.6f} hartree")
print(f"  |dE/dtheta| by differences: {abs(slope):.6f} hartree/radian")

# Four electrons: equally spaced hydrogen chain.
R_H4 = 2.5
h4 = System("; ".join(f"H 0 0 {i * R_H4}" for i in range(4)), "6-31g")
print(f"H4: spacing = {R_H4} bohr, 6-31G, {h4.n} orbitals")
print(f"H4: full-CI energy = {h4.e_fci:.6f} hartree")
print("H4: largest occupations =", np.round(h4.occupation[:5], 6))
study("H4", h4, 2)
study("H4", h4, 4)

# Three same-spin fermions in eight orbitals, as an antisymmetric tensor.
weights = {(0, 1, 2): 0.4, (3, 4, 5): 0.3, (3, 6, 7): 0.3}
tensor = np.zeros((8, 8, 8))
for det, w in weights.items():
    for p in itertools.permutations(range(3)):
        sign = np.linalg.det(np.eye(3)[list(p)])
        tensor[tuple(det[i] for i in p)] = sign * np.sqrt(w / 6)
gamma3 = 3 * np.einsum("iab,jab->ij", tensor, tensor)
occ3, orb3 = np.linalg.eigh(gamma3)
occ3, orb3 = occ3[::-1], orb3[:, ::-1]


def weight3(Q):
    return np.sum(np.einsum("abc,ai,bj,ck->ijk", tensor, Q, Q, Q) ** 2)


w_top = weight3(orb3[:, :3])
w_123 = weight3(np.eye(8)[:, :3])
assert abs(np.sum(tensor ** 2) - 1) < 1e-12
assert w_top < 1e-12 and w_123 > 0.39
# The degenerate NOs may be mixed at will without changing the verdict.
for _ in range(10):
    mix = orthonormal(rng.normal(size=(3, 2)))
    Q = np.column_stack([orb3[:, 0], orb3[:, 1:4] @ mix])
    assert weight3(Q) < 1e-12
print("Three fermions: determinant weights =", list(weights.values()))
print("Three fermions: occupations =", np.round(np.abs(occ3), 4))
print(f"  W of three most occupied NOs = {abs(w_top):.4f}")
print(f"  W of orbitals 1,2,3 = {w_123:.4f}")
print("verified")
```

Printed output:

```
H2: R = 4.0 bohr, cc-pVDZ, 10 orbitals
H2: full-CI energy = -1.012404 hartree
H2: largest occupations = [1.498952e+00 5.004210e-01 2.560000e-04 9.800000e-05]
H2, M=1: E truncated psi = -0.896065 hartree
  E CI in NOs = -0.896065, E MCSCF = -0.906781 hartree
  E(NO)-E(MCSCF) = 10.7161 millihartree
  discarded occupation d of NOs = 0.501048, d/N = 0.250524
  1-W: NOs 0.2505238, MCSCF 0.2599459, best 0.2505238
  W(best)-W(NO) = -3.96e-14
  d of best-overlap orbitals = 0.501048
  H2, M=1 energy penalty of NO = 28.135 kJ/mol
H2, M=2: E truncated psi = -1.011488 hartree
  E CI in NOs = -1.011527, E MCSCF = -1.011528 hartree
  E(NO)-E(MCSCF) = 0.0006 millihartree
  discarded occupation d of NOs = 0.000627, d/N = 0.000314
  1-W: NOs 0.0003136, MCSCF 0.0003140, best 0.0003136
  W(best)-W(NO) = -1.01e-13
  d of best-overlap orbitals = 0.000627
H2: pair coefficients c_1, c_2 = [ 0.865723 -0.50021 ]
H2: largest |F_a1| at a = 6: 0.065434 hartree
  same from discarded pairs: 0.065434 hartree
  |dE/dtheta| by differences: 0.261736 hartree/radian
H4: spacing = 2.5 bohr, 6-31G, 8 orbitals
H4: full-CI energy = -2.150595 hartree
H4: largest occupations = [1.917936e+00 1.815976e+00 1.898870e-01 7.239600e-02 1.715000e-03]
H4, M=2: E truncated psi = -2.057325 hartree
  E CI in NOs = -2.057325, E MCSCF = -2.060299 hartree
  E(NO)-E(MCSCF) = 2.9738 millihartree
  discarded occupation d of NOs = 0.266088, d/N = 0.066522
  1-W: NOs 0.1304401, MCSCF 0.1327247, best 0.1304353
  W(best)-W(NO) = 4.72e-06
  d of best-overlap orbitals = 0.266093
H4, M=4: E truncated psi = -2.145095 hartree
  E CI in NOs = -2.145241, E MCSCF = -2.145291 hartree
  E(NO)-E(MCSCF) = 0.0500 millihartree
  discarded occupation d of NOs = 0.003805, d/N = 0.000951
  1-W: NOs 0.0026387, MCSCF 0.0026757, best 0.0026365
  W(best)-W(NO) = 2.24e-06
  d of best-overlap orbitals = 0.003808
Three fermions: determinant weights = [0.4, 0.3, 0.3]
Three fermions: occupations = [0.6 0.4 0.4 0.4 0.3 0.3 0.3 0.3]
  W of three most occupied NOs = 0.0000
  W of orbitals 1,2,3 = 0.4000
verified
```
